# Diffusion-limited growth in an isolated disc window of an inert mask

In a model of GaAs epitaxy, a disc window of radius 100 µm in a very wide inert mask grows at a mean rate of 6.65 µm/h, while an unmasked wafer under the same gas grows at 0.10 µm/h. With the gas unchanged, a window of radius 30 µm grows faster still, at 22.2 µm/h. The mask supplies no material by itself, so the gain must come from the way gas reaches the window.

Let the mask fill the plane $z=0$ except for the window $r<a$, with gas above it. One molecular species limits growth. It has concentration $c$ and constant diffusivity $D$, and its flux is $-D\nabla c$. Flow, gas reactions and temperature gradients are left out at first. In steady state no molecules accumulate, so $\nabla^2c=0$. A perfectly absorbing window has $c=0$; an inert mask has $\partial_zc=0$; far away $c\to c_0$. In a reactor, $c_0$ means the concentration that would exist at the mask with this window closed. The relations below hold in any consistent units, atomic units included.

Write $c=c_0(1-u)$. The deficit $u$ is harmonic, equals 1 on the window, has zero normal slope on the mask and vanishes far away. I admit bounded solutions that decay as $1/R$, with gradients decaying as $1/R^2$, where $R$ is the distance from the centre. At a small distance $\rho$ from the rim the gradient may diverge, but more slowly than $1/\rho$.

These conditions fix $u$. If $w$ is the difference of two solutions, then $\nabla\cdot(w\nabla w)=|\nabla w|^2$, and integration turns $\int|\nabla w|^2dV$ into surface terms. They vanish on the window because $w=0$, and on the mask because $\partial_zw=0$. On a large hemisphere the integrand falls as $R^{-3}$ and the area grows as $R^2$. A thin tube around the rim has area proportional to $\rho$, so its term vanishes too. Hence $\nabla w=0$, and $w=0$ because it vanishes far away.

It is therefore enough to find one solution. Put $\zeta=z+is$ and $f=(r^2+\zeta^2)^{-1/2}$, a point source displaced to an imaginary height. With $q=r^2+\zeta^2$,

$$\frac1r\partial_r(r\,\partial_rf)=-2q^{-3/2}+3r^2q^{-5/2},\qquad
\partial_z^2f=-q^{-3/2}+3\zeta^2q^{-5/2}.$$

Their sum is $-3q^{-3/2}+3q\,q^{-5/2}=0$, so each such source is harmonic. Superpose them:

$$u(r,z)=\frac1\pi\int_{-a}^{a}\frac{ds}{\sqrt{r^2+(z+is)^2}},$$

taking the root with positive real part. Its argument is $r^2+z^2-s^2+2izs$. For $z>0$ this is real only at $s=0$, where it is positive off the axis and on it alike, so the root stays smooth. The contributions of $s$ and $-s$ are complex conjugates, so $u$ is real.

Now let $z\to0^+$. For $|s|<r$ the root becomes $\sqrt{r^2-s^2}$. For $|s|>r$ it becomes $i\,\mathrm{sgn}(s)\sqrt{s^2-r^2}$, whose reciprocal is odd in $s$ and integrates to zero. On the window this leaves

$$u=\frac1\pi\int_{-r}^{r}\frac{ds}{\sqrt{r^2-s^2}}=\frac1\pi\Big[\arcsin\frac sr\Big]_{-r}^{r}=1.$$

On the mask the limits remain $\pm a$, and $u=(2/\pi)\arcsin(a/r)$.

For the slope, $\partial_sf=i\,\partial_zf$, so $\partial_zf=-i\,\partial_sf$ and the integral can be done at once:

$$\partial_zu=-\frac i\pi\big[f\big]_{s=-a}^{s=a}
=\frac2\pi\,\mathrm{Im}\frac1{\sqrt{r^2+(z+ia)^2}}.$$

The last step uses the fact that the two end values are conjugates, with difference $2i$ times an imaginary part. At $z\to0^+$ and $r>a$ the root is real and the slope is zero, as the mask requires. For $r<a$ the root tends to $i\sqrt{a^2-r^2}$, whose reciprocal is $-i/\sqrt{a^2-r^2}$. The flux into the window points along $-z$, so it equals $+D\,\partial_zc=-Dc_0\,\partial_zu$:

$$j(r)=\frac{2Dc_0}{\pi\sqrt{a^2-r^2}}.$$

The radial slope follows from $\partial_s(\zeta q^{-1/2})=ir^2q^{-3/2}$:

$$\partial_ru=-\frac{2}{\pi r}\,\mathrm{Im}\frac{z+ia}{\sqrt{r^2+(z+ia)^2}}.$$

Both slopes contain the same root, which vanishes as $\rho^{1/2}$ at the rim. The gradient thus diverges as $\rho^{-1/2}$, which is within the admitted class.

The number of molecules collected per unit time is

$$I=\int_0^a j\,2\pi r\,dr=4Dc_0\int_0^a\frac{r\,dr}{\sqrt{a^2-r^2}}
=4Dc_0\Big[-\sqrt{a^2-r^2}\Big]_0^a=4Dac_0.$$

The far field agrees. There $u\to2a/(\pi R)$, the inward flux is $2Dac_0/(\pi R^2)$, and multiplication by the hemisphere's area $2\pi R^2$ gives $4Dac_0$ again.

If each molecule adds a solid volume $\Omega$, the mean growth rate is

$$G=\frac{\Omega I}{\pi a^2}=\frac{4D\Omega c_0}{\pi a}.$$

The deficit reaches out over a distance of order $a$, so the driving gradient is of order $c_0/a$. Multiplied by an area of order $a^2$, it gives a total proportional to $a$. A smaller window collects less in all, but more per unit area.

The inverse-radius law concerns the mean. At the centre $j(0)=2Dc_0/(\pi a)$, half the mean flux. Integrating $j$ only out to $r$ gives the collected share $1-\sqrt{1-r^2/a^2}$, so half the material lands beyond $r=\sqrt3\,a/2=0.866a$. A numerical test divided the window into rings and solved for their fluxes without assuming this profile. With 400 rings it gave $I/(Dac_0)=3.99999$, a shift of $2\times10^{-5}$ from the value with 200 rings, and it returned the same half-collection radius.

For the example, take a gallium-bearing molecule in hydrogen at 900 K, with $D=3.0$ cm²/s and a partial pressure of 0.001 Torr. The ideal-gas law gives $c_0=1.073\times10^{13}$ cm⁻³. With $a=0.01$ cm,

$$I=4(3.0)(0.01)(1.073\times10^{13})=1.29\times10^{12}\ \mathrm{s^{-1}}.$$

The cubic cell of GaAs has an edge of 5.65 Å and holds four gallium atoms, so $\Omega=5.65^3/4=45.1$ Å³, or $4.51\times10^{-23}$ cm³. Then

$$G=\frac{(1.29\times10^{12})(4.51\times10^{-23})}{\pi(0.01)^2}
=1.85\times10^{-7}\ \mathrm{cm/s},$$

which is 1.85 nm/s or 6.65 µm/h. The centre grows at 3.33 µm/h.

To compare this with an unmasked wafer, suppose that $c=c_0$ is maintained at height $\delta=5$ mm. The planar concentration profile is linear, and its rate is $D\Omega c_0/\delta=0.10$ µm/h. The ratio of the two ideal rates is $4\delta/(\pi a)=64$. This is the gain noted at the start: the gradient acts over a length of order $a$ instead of $\delta$. Using the same $c_0$ for both rates requires a mask that extends well beyond a distance $\delta$ from the window. If bare wafer lies closer, it depletes the gas above the mask and the gain is smaller.

A finite film also changes the window's own supply. A unit source on an inert plane sends its flux through hemispheres of area $2\pi R^2$, so it produces a deficit $1/(2\pi DR)$. To hold the deficit at zero on $z=\delta$ while keeping the mask inert, add images at heights $\pm2n\delta$ with signs $(-1)^n$. For $a\ll\delta$ their effect is nearly uniform over the window, and the required deficit there is

$$c_0=\frac I{4Da}+\frac{2I}{2\pi D}\sum_{n=1}^{\infty}\frac{(-1)^n}{2n\delta}
=\frac I{4Da}-\frac{I\ln2}{2\pi D\delta}.$$

Solving for $I$ gives

$$I\simeq\frac{4Dac_0}{1-(2\ln2/\pi)\,a/\delta}.$$

At $a=100$ µm this raises the rate by 0.9%. In the opposite limit, $a\gg\delta$, the flux over most of the window is $Dc_0/\delta$, and the mean no longer depends on radius. For $a=20\delta$ the numerical solution is 4.5% above that planar value.

The window must also be isolated from others. An equal window at distance $d\gg a$ adds a deficit $I/(2\pi Dd)$, so

$$c_0=\frac I{4Da}+\frac I{2\pi Dd},\qquad
I\simeq\frac{4Dac_0}{1+2a/(\pi d)}.$$

A converged two-disc calculation at $d=8a$ gives a factor of 0.9260, against 0.9263 from this formula. In gas of unlimited height, one neighbour 2 mm from the example window lowers its rate by 3.1%; a finite film weakens this interaction.

Perfect absorption is a separate assumption. Let the surface capture with a velocity $k$, so that $j=kc$ on the window. Each patch of surface then obeys

$$c_0=\int\frac{j(\mathbf x')\,dA'}{2\pi D|\mathbf x-\mathbf x'|}+\frac{j(\mathbf x)}k .$$

Bounds on $I$ follow without solving this equation. For a trial flux $g$ with unit total, define

$$Q[g]=\iint\frac{g(\mathbf x)g(\mathbf x')\,dA\,dA'}{2\pi D|\mathbf x-\mathbf x'|}+\frac1k\int g^2dA .$$

Let $g_*=j/I$ be the true normalised flux. Multiplying its equation by $g_*$ and integrating gives $Q[g_*]=c_0/I$. For $g=g_*+h$ with $\int h\,dA=0$, the cross term is $2(c_0/I)\int h\,dA=0$, so $Q[g]=c_0/I+Q[h]$. The double integral in $Q[h]$ equals $D\int|\nabla\phi|^2dV$, where $\phi$ is the deficit produced by $h$. Thus $Q[h]\ge0$, and the true flux minimises $Q$.

The double integral alone has minimum $1/(4Da)$, its value for perfect absorption. The Cauchy–Schwarz inequality gives $\int g^2dA\ge1/(\pi a^2)$. Together these bound $c_0/I$ from below. For an upper bound, use the uniform trial $g=1/(\pi a^2)$. From a rim point of a disc of radius $b$, the integral of inverse distance is the integral of the chord length, $\int_{-\pi/2}^{\pi/2}2b\cos\varphi\,d\varphi=4b$. Adding a ring of area $2\pi b\,db$, and counting each pair in both orders, contributes $16\pi b^2db$ to the double integral of inverse distance. That integral is therefore $16\pi a^3/3$. Dividing by $2\pi D(\pi a^2)^2$ gives $8/(3\pi^2Da)$, and so

$$\frac1{4Da}+\frac1{\pi a^2k}\le\frac{c_0}I\le\frac8{3\pi^2Da}+\frac1{\pi a^2k}.$$

When $D/k\gg a$, the capture term dominates both sides. Then $I\to\pi a^2kc_0$, and the mean rate $\Omega kc_0$ is independent of radius. The inverse-radius law needs $D/k\ll a$.

Kinetic theory supplies an estimate of $k$. Near the wall, take an angular distribution proportional to $c+3\mu j/v$, where $v$ is the mean speed and $\mu$ is the cosine of the angle to the inward wall direction. The one-way flux onto the wall is

$$\frac v2\int_0^1\mu\Big(c+\frac{3\mu j}{v}\Big)d\mu=\frac{cv}4+\frac j2 .$$

If a fraction $s$ sticks, $j=s(cv/4+j/2)$, and hence $k=(v/4)\,s/(1-s/2)$. With $\lambda=3D/v$, full sticking gives $D/k=0.667\lambda$. A transport calculation with one speed and isotropic scattering, for which $\lambda$ is the mean free path, gave $0.710\lambda$, so the estimate is 6% below that result. A heavy molecule in hydrogen is deflected only slightly by each collision. Its $\lambda$ is the distance over which it loses its direction, much longer than the path between collisions, and its $k$ is less certain. In the Brownian limit full sticking gives $D/k=1.46\,D/\sqrt{k_BT/m}$, and the estimate is 14% below that value. For the example below this is 1.48 µm instead of 1.27 µm, which would lower the tabled $s=1$ rates by 2.4% at 10 µm and 0.4% at 100 µm.

A molecule of mass 85 u has $v=473$ m/s at 900 K. With this estimate, full sticking gives $D/k=1.27$ µm and lowers the rate of the 100 µm window by 2.7%. With $s=0.1$, $D/k$ is 24 µm and the loss is 26%. The table gives mean rates in µm/h for a flat window, before the crystal has grown appreciably, with $D$, $c_0$ and $\delta$ held fixed; the last two columns include both finite film and finite capture.

| $a$ (µm) | ideal | $s=1$ | $s=0.1$ |
|---:|---:|---:|---:|
| 10 | 66.5 | 55.4 | 16.1 |
| 30 | 22.2 | 20.6 | 10.6 |
| 100 | 6.65 | 6.53 | 4.93 |
| 300 | 2.22 | 2.25 | 2.00 |
| 1000 | 0.665 | 0.726 | 0.693 |
| 3000 | 0.222 | 0.294 | 0.288 |

For full sticking between 100 and 300 µm, the mean varies as $a^{-0.97}$. Capture lowers the rate of small windows and the finite film raises that of large ones. For $s=1$ the two effects partly cancel between 100 and 300 µm (at 300 µm the film adds 2.7% and capture removes 1.0%), so agreement with the ideal value there does not show that each is negligible. With $s=0.1$, tripling the radius from 10 to 30 µm lowers the rate by a factor of only 1.5. The 10 µm row is rough in any case, because $\lambda$ is 1.9 µm and a diffusion description is strained.

Finite capture also removes the infinite rate at the rim, since $c\le c_0$ implies $j\le kc_0$. The rim remains strongly favoured: at $0.99a$ in the 100 µm window, the local rate is 3.4 times the mean for $s=1$, against 3.5 in the ideal profile. That point is only 1 µm from the rim, less than $\lambda$, so the diffusion model gives no more than a rough local rate there.

Flow matters beyond the distance at which it outruns diffusion. For a wall shear rate $\gamma$, the speed at height $\ell$ is $\gamma\ell$; equating it to $D/\ell$ gives $\ell=\sqrt{D/\gamma}$. Gas at a mean 10 cm/s in a 2 cm channel with a parabolic profile has $\gamma=6(10)/2=30$ s⁻¹. Then $a/\ell=3.2\%$ for the 100 µm window, and in gas of unlimited height with linear shear the first-order gain in rate is about $0.20\,a/\ell$, or 0.6%, comparable to the film correction. The ratio $a/\ell$ reaches about 32% at 1000 µm, where that gain is roughly 6%. The last two rows therefore depend on how the supply is fixed at distances of a few millimetres, and they describe a stagnant film more than a flowing reactor.

A temperature drop of 600 K across the 2 cm channel can change $c_0$ itself, but $c_0$ is defined here at the closed mask. What remains is the temperature change close to the window: 3 K over a height of one radius, or 0.3% of 900 K. Diffusivity and thermal diffusion respond roughly in proportion to such relative changes, so at fixed $c_0$ the rate of the 100 µm window shifts by an amount of order 1% or less. The planar rate and the widest windows are more exposed, because the 5 mm film spans 150 K; the size of their shift depends on thermal diffusion and on where $c_0$ is specified, and is not estimated here. Steadiness is a safe assumption: $a^2/D$ is 33 µs, against a run of 300 s. In that run the mean crystal height reaches 0.55 µm, or 0.55% of the radius, so most of the surface remains nearly flat on the scale of the window. Close to the rim this fails: with the local rate found above, the crystal at $0.99a$ would be about 1.9 µm high, more than its distance from the edge. Small windows leave the flat limit sooner: at its tabled rate for $s=1$, a 10 µm window would grow 4.6 µm in the same run.

These inputs are rough or chosen values for selective-area vapour epitaxy of GaAs near atmospheric pressure, 760 Torr, with arsenic in excess. The partial pressure is deliberately lean: a planar rate of 1 µm/h would need about ten times as much. Perfect absorption is also in doubt, because the sticking probability is uncertain; the change from $s=1$ to $s=0.1$ moves the mean from 6.5 to 4.9 µm/h. Lower pressure makes this worse. At 76 Torr, $D$ and $D/k$ are ten times larger, and the lower bound on $c_0/I$ then implies a loss of more than 13% even for full sticking. Re-evaporation, deposits on the mask, facets, surface migration and gas reactions are not included, and migration or faceting can reshape the rim profile. Using $G\propto1/a$ to scale a measured mean rate therefore requires the same gas conditions and a radius well above $D/k$, $\lambda$ and the crystal height, yet well below the film thickness, the flow length and the distance to other windows or bare wafer. In a large array the deficits of many neighbours add, so a small $a/d$ is not enough. For a square array of spacing $d$, the open share of the surface is $\pi a^2/d^2$; multiplied by the ideal gain $4\delta/(\pi a)$, it gives $4a\delta/d^2$, which must also be well below 1. For 100 µm windows 2 mm apart under the 5 mm film this number is 0.5, and summing the deficits over the array lowers the rate of perfectly absorbing windows by about 28%, although $a/d$ is only 0.05.

## Values computed for the example and the checks

```
Ring solution I/(D a c0), 200 rings: 3.999976
Ring solution I/(D a c0), 400 rings: 3.999994
Shift from 200 to 400 rings: 1.8e-05
Hemisphere flux/(D a c0): 4.000000
Largest relative profile error, r < 0.95a: 2.1e-05
Centre rate / mean rate: 0.5000
Radius enclosing half the collection / a: 0.8660
Film a/delta=0.05, ratio solved: 1.02255
Film a/delta=0.05, ratio formula: 1.02256
Film a/delta=20, rate/planar rate: 1.0446
Neighbour d=8a, ratio solved: 0.9259
Neighbour d=8a, ratio formula: 0.9263
Wall length D/k, transport: 0.7101 free paths
Wall length D/k, simple: 0.6667 free paths
Temperature: 900 K; pressure: 760 Torr
Far partial pressure: 0.0010 Torr
Diffusivity: 3.0 cm2/s
Window radius: 100 um; film: 5.0 mm
Lattice constant: 5.65 angstrom
Solid volume per Ga: 45.09 angstrom^3
Molecular mass: 85 u; mean speed: 473.5 m/s
Far concentration: 1.0729e+13 cm^-3
Ideal collection rate: 1.2875e+12 molecules/s
Ideal mean growth: 6.653 um/h
Ideal mean growth, converted: 1.848 nm/s
Ideal centre growth: 3.326 um/h
Planar growth without mask: 0.1045 um/h
Radius um | ideal um/h | full s=1 um/h | full s=0.1 um/h
   10 | 66.5268 | 55.3578 | 16.0664
   30 | 22.1756 | 20.6259 | 10.6224
  100 | 6.6527 | 6.5313 | 4.9282
  300 | 2.2176 | 2.2535 | 1.9990
 1000 | 0.6653 | 0.7262 | 0.6928
 3000 | 0.2218 | 0.2939 | 0.2875
Log slope of full s=1 rate, 100 to 300 um: -0.969
s=1.0: D/k 1.27 um; capture effect -2.7 %
s=0.1: D/k 24.08 um; capture effect -26.4 %
Film effect: +0.89 %
Rate at 0.99a / mean, ideal: 3.544; s=1: 3.419
Mean free path: 1.90 um
Mean free path / radius: 0.0190
One neighbour at 2 mm: -3.08 %
Gas speed 10 cm/s; channel 2 cm
Wall shear: 30.0 1/s
Flow size a*sqrt(shear/D): 3.16 %
Temperature drop across channel: 600 K
Thermal diffusion factor: 1.0
Temperature-gradient size: 0.73 %
Settling time a^2/D: 33.3 us
Run time: 300 s
Mean crystal height: 0.554 um
Mean crystal height / radius: 0.0055
```
